# Operator ordering and discretisation of a four-band Luttinger quantum well: test program

```python
"""Four-band Luttinger quantum well with ordered interface operators.
Result under test (hole energy positive, units hbar^2/2m0 inside the brackets):
  H = kz Qzz kz + k (G kz + kz G^+) + k^2 Q0 + V(z),
  G = -g3 (JxJz + JzJx) - i (m/3) Jy,   m = lam * [6 g3 - 2 (1 + g1 - 2 g2)]
lam = 1: Burt-Foreman, 0: symmetrised, -1: reversed ordering.
g1, g2, g3: Luttinger parameters; k: in-plane wavevector, here along x; z: growth axis.
Tested: origin of the ordering, Hermiticity, second-order convergence to
mode-matched energies, in-plane mass, and the criterion for false gap states.
Lengths in nm, energies in meV.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.linalg import eigvals_banded, eigh, expm, schur
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import splu

U0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e21   # meV nm^2
WELL, BARR = (11.0, 4.2, 4.9), (5.1, 1.6, 2.1)          # rough parameters
OFFSET, WIDTH, SIDE = 350.0, 10.0, 8.0
SO_WELL, SO_BARR, GAP = 330.0, 110.0, 740.0             # rough, for estimates
MONOLAYER, TEMP = 0.29, 300.0
KREF = 0.3

# ---- angular-momentum basis: rows X,Y,Z (x) spin up,down ----
up, dn = np.array([1, 0]), np.array([0, 1])
plus, minus, zz = np.array([1, 1j, 0]), np.array([1, -1j, 0]), np.array([0, 0, 1])
P4 = np.array([
    -np.kron(plus, up) / np.sqrt(2),
    -np.kron(plus, dn) / np.sqrt(6) + np.sqrt(2 / 3) * np.kron(zz, up),
    np.kron(minus, up) / np.sqrt(6) + np.sqrt(2 / 3) * np.kron(zz, dn),
    np.kron(minus, dn) / np.sqrt(2)]).T
SPLIT = np.array([
    (np.kron(plus, dn) + np.kron(zz, up)) / np.sqrt(3),
    (-np.kron(minus, up) + np.kron(zz, dn)) / np.sqrt(3)]).T
B6 = np.hstack([P4, SPLIT])
assert np.allclose(B6.conj().T @ B6, np.eye(6))

eps = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[a, b, c], eps[a, c, b] = 1, -1
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
J = [P4.conj().T @ (np.kron(-1j * eps[i], np.eye(2))
                   + np.kron(np.eye(3), pauli[i]) / 2) @ P4 for i in range(3)]
assert np.allclose(J[2], np.diag([1.5, 0.5, -0.5, -1.5]))


def dkk(g):
    return g[0] + 4 * g[1], g[0] - 2 * g[1], 6 * g[2]


def m_order(g):
    return 6 * g[2] - 2 * (1 + g[0] - 2 * g[1])


def ordered_tensor(g, lam=1.0, shift=0.0):
    """T[i,j,a,b]: coefficient between left k_i and right k_j, bands a,b."""
    L, M, N = dkk(g)
    n_minus = N / 2 - lam * (N / 2 - M - 1) + shift
    n_plus = N - n_minus
    T = np.zeros((3, 3, 3, 3))
    for i in range(3):
        for j in range(3):
            if i == j:
                T[i, i, i, i] = L
            else:
                T[j, j, i, i] = M
                T[i, j, i, j] = n_plus
                T[j, i, i, j] = n_minus
    return T


def remote_band_tensor(g):
    """Same object from explicit second-order sums over s, p, e remote bands."""
    L, M, N = dkk(g)
    wp = M + 1
    we = L + 1 - N + wp
    ws = N - wp + we / 3
    assert min(wp, we, ws) > 0
    states = [(ws, np.eye(3))] + [(wp, abs(eps[l])) for l in range(3)]
    states += [(we, np.diag([-1, -1, 2]) / np.sqrt(6)),
               (we, np.diag([1, -1, 0]) / np.sqrt(2))]
    T = -np.einsum('ij,ab->ijab', np.eye(3), np.eye(3))
    for w, t in states:
        T = T + w * np.einsum('ia,jb->ijab', t, t)
    return T


def project(M3, basis=P4):
    return basis.conj().T @ np.kron(M3, np.eye(2)) @ basis


def coeffs(g, lam=1.0, basis=P4, phi=0.0, shift=0.0):
    T = ordered_tensor(g, lam, shift)
    n = (np.cos(phi), np.sin(phi))
    Q0 = sum(n[i] * n[j] * project(T[i, j], basis)
             for i in range(2) for j in range(2))
    G = sum(n[i] * project(T[i, 2], basis) for i in range(2))
    Gt = sum(n[i] * project(T[2, i], basis) for i in range(2))
    return Q0, G, Gt, project(T[2, 2], basis)


# ---- ordering from remote bands, and the compact angular-momentum form ----
kvec = np.array([0.3, -0.7, 0.5])
for g in (WELL, BARR):
    R = remote_band_tensor(g)
    assert np.allclose(R, ordered_tensor(g))
    G_formula = (-g[2] * (J[0] @ J[2] + J[2] @ J[0])
                 - 1j * m_order(g) / 3 * J[1])
    assert np.allclose(project(R[0, 2]), G_formula)
    bulk = sum(kvec[i] * kvec[j] * project(R[i, j])
               for i in range(3) for j in range(3))
    lutt = (g[0] + 2.5 * g[1]) * (kvec @ kvec) * np.eye(4)
    for i in range(3):
        lutt = lutt - 2 * g[1] * kvec[i]**2 * J[i] @ J[i]
        for j in range(i):
            lutt = lutt - 2 * g[2] * kvec[i] * kvec[j] * (J[i] @ J[j] + J[j] @ J[i])
    assert np.allclose(bulk, lutt)


def assemble(in_well, h, k, cw, cb, Vw, Vb, naive=False):
    """Sparse Hamiltonian; parameters live in cells, amplitudes on nodes."""
    N = len(in_well)
    D = sp.diags([1 / h, -1 / h], [0, -1], shape=(N, N - 1)).tocsr()
    A = sp.diags([0.5, 0.5], [0, -1], shape=(N, N - 1)).tocsr()
    H = 0
    for mask, c, V in ((in_well, cw, Vw), (~in_well, cb, Vb)):
        Q0, G, Gt, Qzz = c
        w = mask.astype(float)
        W, node = sp.diags(w), sp.diags(A.T @ w)
        if naive:   # all parameters pulled to the left of the derivatives
            H = H + U0 * sp.kron(node @ (D.T @ D), Qzz)
            H = H + U0 * k * sp.kron(node @ (-1j * (A.T @ D)), G + Gt)
        else:
            H = H + U0 * sp.kron(D.T @ W @ D, Qzz)
            H = H + U0 * k * sp.kron(-1j * (A.T @ W @ D), G)
            H = H + U0 * k * sp.kron(1j * (D.T @ W @ A), Gt)
        H = H + sp.kron(node, U0 * k**2 * Q0 + V)
    return sp.csr_matrix(H)


def well_H(h, k, lam=1.0, phi=0.0, shift=0.0, naive=False, six=False):
    N = int(round((WIDTH + 2 * SIDE) / h))
    z = (np.arange(N) + 0.5) * h - SIDE - WIDTH / 2
    basis = B6 if six else P4
    dim = basis.shape[1]
    so = np.diag([0.0] * 4 + [1.0] * (dim - 4))
    return assemble(abs(z) < WIDTH / 2, h, k,
                    coeffs(WELL, lam, basis, phi, shift),
                    coeffs(BARR, lam, basis, phi, shift),
                    SO_WELL * so, OFFSET * np.eye(dim) + SO_BARR * so, naive)


def lowest(H, count=1):
    """Lowest eigenvalues by direct banded reduction (keeps degeneracies)."""
    n = H.shape[0]
    pattern = np.array([1, 1j, -1, -1j])[np.arange(n) % 4]
    for phase in (np.ones(n), pattern):
        X = sp.csr_matrix(sp.diags(phase.conj()) @ H @ sp.diags(phase)).tocoo()
        real = np.max(np.abs(np.imag(X.data))) < 1e-8
        if real:
            break
    low = (X.row >= X.col) & (np.abs(X.data) > 0)
    r, c, v = X.row[low], X.col[low], X.data[low]
    ab = np.zeros((np.max(r - c) + 1, n), dtype=float if real else complex)
    ab[r - c, c] = v.real if real else v
    return eigvals_banded(ab, lower=True, select='i', select_range=(0, count - 1))


# ---- Hermiticity and independence of a common constant in the ordering ----
def defect(H):
    return abs(H - H.conj().T).max() / abs(H).max()


H_ref = well_H(0.1, KREF)
H_naive = well_H(0.1, KREF, naive=True)
def_ok, def_naive = defect(H_ref), defect(H_naive)
assert def_ok < 1e-13 and def_naive > 1e-3
assert abs(well_H(0.1, KREF, shift=2.7) - H_ref).max() < 1e-7


# ---- zone centre: scalar wells solved by their transcendental equation ----
def ground_root(gw, gb, width=WIDTH, flux=True):
    rw, rb = (gw, gb) if flux else (1.0, 1.0)

    def f(E):
        q = np.sqrt(E / (U0 * gw))
        kap = np.sqrt((OFFSET - E) / (U0 * gb))
        return rw * q * np.sin(q * width / 2) - rb * kap * np.cos(q * width / 2)
    top = min(OFFSET, U0 * gw * (np.pi / width)**2)
    return brentq(f, 1e-8, top * (1 - 1e-10), xtol=1e-11)


hh = [g[0] - 2 * g[1] for g in (WELL, BARR)]
lh = [g[0] + 2 * g[1] for g in (WELL, BARR)]
hh_exact, lh_exact = ground_root(*hh), ground_root(*lh)
hh_wrong = ground_root(*hh, flux=False)
H0_fine = well_H(0.05, 0.0)
hh_levels = lowest(H0_fine[0::4, 0::4], 2)
lh_level = lowest(H0_fine[1::4, 1::4], 1)[0]
assert abs(hh_levels[0] - hh_exact) < 0.02 and abs(lh_level - lh_exact) < 0.05
naive0 = well_H(0.1, 0.0, naive=True)[0::4, 0::4].toarray()
hh_naive = np.min(np.linalg.eigvals(naive0).real)
assert abs(hh_naive - hh_wrong) < 0.1 < 0.3 < abs(hh_naive - hh_exact)

# ---- finite k: convergence to grid-free mode matching ----
cW, cB = coeffs(WELL), coeffs(BARR)


def layer_generator(c, V, E, k):
    Q0, G, _, Qzz = c
    Qi, Gd = np.linalg.inv(Qzz), G.conj().T
    W = k**2 * Q0 + (V - E) / U0 * np.eye(4)
    return 1j * np.block([[-k * Qi @ Gd, Qi],
                          [k * k * G @ Qi @ Gd - W, -k * G @ Qi]])


def mismatch(E, k):
    MB = layer_generator(cB, OFFSET, E, k)
    _, ZL, nL = schur(MB, output='complex', sort='rhp')
    _, ZR, nR = schur(MB, output='complex', sort='lhp')
    assert nL == 4 and nR == 4
    moved = expm(WIDTH * layer_generator(cW, 0.0, E, k)) @ ZL[:, :4]
    return np.linalg.svd(np.hstack([np.linalg.qr(moved)[0], ZR[:, :4]]),
                         compute_uv=False)[-1]


steps = [0.4, 0.2, 0.1, 0.05]
runs = np.array([lowest(well_H(h, KREF), 6) for h in steps])
assert np.max(abs(runs[:, 0::2] - runs[:, 1::2])) < 1e-5     # Kramers pairs
levels = runs[:, 0::2]
richardson = (4 * levels[3] - levels[2]) / 3
matched = np.array([minimize_scalar(mismatch, args=(KREF,), method='bounded',
                                    bounds=(E - 0.3, E + 0.3),
                                    options={'xatol': 1e-8}).x for E in richardson])
assert np.max(abs(richardson - matched)) < 3e-3
errors = levels - matched
orders = np.log2(abs(errors[2] / errors[3]))
assert np.all(abs(orders - 2) < 0.2)

# ---- in-plane mass: perturbation sum against the full diagonalisation ----
ORDERINGS = {'Burt-Foreman': 1.0, 'symmetrised': 0.0, 'reversed': -1.0}
inv_mass, energy_k = {}, {}
for name, lam in ORDERINGS.items():
    Hz, Hp, Hm = (well_H(0.1, q, lam) for q in (0.0, 1.0, -1.0))
    eh, vh = np.linalg.eigh(Hz[0::4, 0::4].toarray())
    el, vl = np.linalg.eigh(Hz[1::4, 1::4].toarray())
    psi = vh[:, 0]
    linear = ((Hp - Hm) / 2)[1::4, 0::4].toarray()
    quad = ((Hp + Hm) / 2 - Hz)[0::4, 0::4].toarray()
    coupling = vl.conj().T @ (linear @ psi)
    curv = (np.vdot(psi, quad @ psi).real
            + np.sum(abs(coupling)**2 / (eh[0] - el))) / U0
    ks = 0.003
    direct = (lowest(well_H(0.1, ks, lam))[0] - lowest(Hz)[0]) / (U0 * ks**2)
    assert abs(curv - direct) < 0.03
    inv_mass[name] = curv
    energy_k[name] = lowest(well_H(0.1, KREF, lam), 6)[0::2]


# ---- positivity certificate with one common constant ----
def form_min(lam, shift):
    vals = []
    for g in (WELL, BARR):
        Q0, G, Gt, Qzz = coeffs(g, lam, shift=shift)
        vals.append(np.linalg.eigvalsh(np.block([[Q0, G], [Gt, Qzz]]))[0])
    return min(vals)


assert form_min(1.0, -1.0) > -1e-10
cert = {n: -minimize_scalar(lambda s: -form_min(lam, s), method='bounded',
                            bounds=(-25, 25)).fun for n, lam in ORDERINGS.items()}
assert cert['Burt-Foreman'] > -1e-6 and cert['symmetrised'] < 0


# ---- single interface: ordering thresholds for a false gap state ----
def interface_H(gw, gb, lam, h, half):
    N = 2 * int(round(half / h))
    zero = np.zeros((4, 4))
    return assemble(np.arange(N) >= N // 2, h, 1.0, coeffs(gw, lam),
                    coeffs(gb, lam), zero, zero)


def thresholds(gw, gb, h=0.02, half=12.0):
    H1, Hs = interface_H(gw, gb, 1.0, h, half), interface_H(gw, gb, 0.0, h, half)
    node = H1.shape[0] // 8
    sl = slice(4 * node, 4 * node + 4)
    diff = (H1 - Hs).tolil()
    T0 = diff[sl, sl].toarray()
    expected = U0 * (m_order(gw) - m_order(gb)) / (3 * h) * J[1]
    assert np.allclose(T0, expected, atol=1e-6)
    diff[sl, sl] = 0
    assert abs(diff.tocsr()).max() < 1e-6
    unit = np.zeros((H1.shape[0], 4), dtype=complex)
    unit[sl] = np.eye(4)
    S1 = np.linalg.inv(splu(H1.tocsc().astype(complex)).solve(unit)[sl])
    mu = eigh((T0 + T0.conj().T) / 2, (S1 + S1.conj().T) / 2, eigvals_only=True)
    return np.sort(1 - 1 / mu)


def spherical_formula(gw, gb):
    (aw, cw_), (ab_, cb_) = gw[:2], gb[:2]
    dw, db = aw**2 - 7 * cw_**2, ab_**2 - 7 * cb_**2
    s = (m_order(gw) - m_order(gb)) / 2
    stiff = np.array([dw / (aw - cw_) + ab_ + cb_, dw / (aw + cw_) + ab_ - cb_,
                      aw + cw_ + db / (ab_ - cb_), aw - cw_ + db / (ab_ + cb_)])
    return np.sort(-stiff / np.array([s, s / 3, -s, -s / 3]))


def spherical(g):
    mean = (2 * g[1] + 3 * g[2]) / 5
    return (g[0], mean, mean)


sW, sB = spherical(WELL), spherical(BARR)
thr_num, thr_formula = thresholds(sW, sB), spherical_formula(sW, sB)
assert np.max(abs(thr_num - thr_formula)) < 0.01
edge = np.max(thr_formula[thr_formula < 1])
assert lowest(interface_H(sW, sB, edge + 0.05, 0.05, 8.0))[0] > 0
assert lowest(interface_H(sW, sB, edge - 0.05, 0.05, 8.0))[0] < 0
thr_cubic = thresholds(WELL, BARR)
window = (np.max(thr_cubic[thr_cubic < 1]), np.min(thr_cubic[thr_cubic > 1]))

# ---- the well at large k: does a state enter the gap? ----
big_k = [1.0, 2.0, 3.0, 4.0]
floor = {n: [lowest(well_H(0.1, q, lam))[0] for q in big_k]
         for n, lam in ORDERINGS.items()}
assert min(floor['Burt-Foreman']) > 0
for name, lam in ORDERINGS.items():
    inside = window[0] < lam < window[1]
    assert (floor[name][-1] > 0) == inside
false_mesh = [lowest(well_H(h, 3.0, -1.0))[0] for h in (0.2, 0.1, 0.05)]
assert max(false_mesh) < 0
assert abs(false_mesh[2] - false_mesh[1]) < 0.5 * abs(false_mesh[1] - false_mesh[0])

# ---- size of neglected effects ----
H6 = well_H(0.1, 0.0, six=True)
light = np.flatnonzero(np.isin(np.arange(H6.shape[0]) % 6, (1, 4)))
lh_four = lowest(well_H(0.1, 0.0)[1::4, 1::4])[0]
so_lh = lowest(H6[light][:, light])[0] - lh_four
so_hh_k = lowest(well_H(0.1, KREF, six=True))[0] - levels[2, 0]
aniso = lowest(well_H(0.1, KREF, phi=np.pi / 4))[0] - levels[2, 0]
mono = ground_root(*hh, width=WIDTH + MONOLAYER) - hh_exact
kT = const.k * TEMP / const.e * 1e3

print(f"hbar^2/2m0 = {U0:.4f} meV nm^2")
print("well g1,g2,g3 =", *WELL, "; barrier =", *BARR)
print(f"offset {OFFSET:.0f} meV, well {WIDTH:.0f} nm, each barrier {SIDE:.0f} nm")
print(f"m_BF: well {m_order(WELL):.2f}, barrier {m_order(BARR):.2f}")
print(f"Hermiticity defect: ordered {def_ok:.1e}, naive {def_naive:.3f}")
print(f"k=0 transcendental: HH1 {hh_exact:.4f}, LH1 {lh_exact:.4f} meV")
print(f"k=0 grid 0.05 nm: HH1 {hh_levels[0]:.4f}, HH2 {hh_levels[1]:.4f},"
      f" LH1 {lh_level:.4f} meV")
print(f"naive HH1 {hh_naive:.3f} meV (0.1 nm); psi'-continuous root {hh_wrong:.3f} meV")
print(f"Subbands 1,2,3 at k = {KREF} nm^-1 (meV):")
for h, row in zip(steps, levels):
    print(f"  h = {h:.2f} nm:", *(f"{x:.4f}" for x in row))
print("  Richardson:", *(f"{x:.4f}" for x in richardson))
print("  mode matching:", *(f"{x:.4f}" for x in matched))
print("  observed order:", *(f"{x:.3f}" for x in orders))
for name in ORDERINGS:
    print(f"{name}: HH1 m0/m* = {inv_mass[name]:.3f}, m*/m0 = {1/inv_mass[name]:.4f}")
    print(f"  E(k={KREF}), h=0.1 nm (meV):", *(f"{x:.3f}" for x in energy_k[name]))
    print(f"  best common form minimum = {cert[name]:.3f} (hbar^2/2m0)")
print(f"spherical g: well {sW[1]:.3f}, barrier {sB[1]:.3f}")
print("lambda thresholds, formula:", *(f"{x:.4f}" for x in thr_formula))
print("lambda thresholds, numeric:", *(f"{x:.4f}" for x in thr_num))
print("lambda thresholds, cubic:", *(f"{x:.4f}" for x in thr_cubic))
print(f"cubic safe window for k along x only: {window[0]:.4f} < lambda < {window[1]:.4f}")
print("Lowest energy (meV), h=0.1 nm: Burt-Foreman, symmetrised, reversed")
for i, q in enumerate(big_k):
    print(f"  k = {q:.0f} nm^-1:", *(f"{floor[n][i]:.1f}" for n in ORDERINGS))
print("reversed, k=3 nm^-1, h=0.2,0.1,0.05 nm (meV):",
      *(f"{x:.1f}" for x in false_mesh))
print(f"rough split-off: well {SO_WELL:.0f}, barrier {SO_BARR:.0f} meV")
print(f"split-off shift: LH1(k=0) {so_lh:.3f}, subband 1(k={KREF}) {so_hh_k:.3f} meV")
print(f"[110] minus [100], subband 1 at k={KREF}: {aniso:.3f} meV")
print(f"HH1 shift for +{MONOLAYER} nm width: {mono:.3f} meV")
print(f"kT at {TEMP:.0f} K = {kT:.2f} meV; HH2-HH1 = {hh_levels[1]-hh_levels[0]:.2f} meV")
print(f"(offset-HH1)/kT = {(OFFSET-hh_exact)/kT:.2f}")
print(f"LH1/gap = {lh_exact/GAP:.3f} with rough gap {GAP:.0f} meV")
print("success")
```

Running it gives:

```
hbar^2/2m0 = 38.0998 meV nm^2
well g1,g2,g3 = 11.0 4.2 4.9 ; barrier = 5.1 1.6 2.1
offset 350 meV, well 10 nm, each barrier 8 nm
m_BF: well 22.20, barrier 6.80
Hermiticity defect: ordered 2.4e-20, naive 0.143
k=0 transcendental: HH1 7.7305, LH1 35.5236 meV
k=0 grid 0.05 nm: HH1 7.7329, HH2 30.9062, LH1 35.5294 meV
naive HH1 8.190 meV (0.1 nm); psi'-continuous root 8.206 meV
Subbands 1,2,3 at k = 0.3 nm^-1 (meV):
  h = 0.40 nm: 19.2049 34.5231 69.1352
  h = 0.20 nm: 18.9360 34.1018 68.1673
  h = 0.10 nm: 18.8655 33.9932 67.9129
  h = 0.05 nm: 18.8477 33.9658 67.8485
  Richardson: 18.8417 33.9567 67.8270
  mode matching: 18.8417 33.9566 67.8269
  observed order: 1.996 1.997 1.996
Burt-Foreman: HH1 m0/m* = 9.469, m*/m0 = 0.1056
  E(k=0.3), h=0.1 nm (meV): 18.866 33.993 67.913
  best common form minimum = 1.092 (hbar^2/2m0)
symmetrised: HH1 m0/m* = 9.973, m*/m0 = 0.1003
  E(k=0.3), h=0.1 nm (meV): 17.454 32.971 67.302
  best common form minimum = -1.135 (hbar^2/2m0)
reversed: HH1 m0/m* = 10.443, m*/m0 = 0.0958
  E(k=0.3), h=0.1 nm (meV): 15.002 31.217 65.439
  best common form minimum = -3.812 (hbar^2/2m0)
spherical g: well 4.620, barrier 1.900
lambda thresholds, formula: -0.5381 -0.3308 2.0586 2.5269
lambda thresholds, numeric: -0.5386 -0.3312 2.0588 2.5272
lambda thresholds, cubic: -0.7613 -0.4255 2.0356 2.7539
cubic safe window for k along x only: -0.4255 < lambda < 2.0356
Lowest energy (meV), h=0.1 nm: Burt-Foreman, symmetrised, reversed
  k = 1 nm^-1: 95.3 81.8 -11.8
  k = 2 nm^-1: 368.8 236.7 -222.1
  k = 3 nm^-1: 825.7 487.6 -520.0
  k = 4 nm^-1: 1422.6 867.1 -813.4
reversed, k=3 nm^-1, h=0.2,0.1,0.05 nm (meV): -209.3 -520.0 -634.8
rough split-off: well 330, barrier 110 meV
split-off shift: LH1(k=0) -2.616, subband 1(k=0.3) -0.437 meV
[110] minus [100], subband 1 at k=0.3: -2.779 meV
HH1 shift for +0.29 nm width: -0.384 meV
kT at 300 K = 25.85 meV; HH2-HH1 = 23.17 meV
(offset-HH1)/kT = 13.24
LH1/gap = 0.048 with rough gap 740 meV
success
```
